# How Far a Graphene Gate's Work Function Falls with Electron Density: test program

```python
# Result under test: adding electrons of areal density n to neutral graphene
# lowers its work function by  fall = hbar * v * sqrt(pi * n)
# for linear bands, zero temperature and a Dirac energy fixed to the local
# vacuum level. v: Fermi velocity; k_F: Fermi wavenumber from a zone corner.
# Working units: nm and eV. The full honeycomb band provides an independent
# count of states; further sections size some effects left out of the formula.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit

# Given data
density_cm2 = 1e13
velocity = 1e6
density = density_cm2 * 1e-14                    # nm^-2
hbar_v = const.hbar * velocity / const.e * 1e9    # eV nm

# Derived formula
k_fermi = np.sqrt(np.pi * density)
fall = hbar_v * k_fermi
fall_quarter = hbar_v * np.sqrt(np.pi * density / 4)

# Honeycomb band with the same velocity at the zone corner
bond = 0.142                                     # nm, rough
hopping = 2 * hbar_v / (3 * bond)                 # eV
cell_area = 1.5 * np.sqrt(3) * bond**2            # nm^2

# Count states over the entire zone: no cone or valley number is assumed
grid_size = 3000
phase = 2 * np.pi * (np.arange(grid_size) + 0.5) / grid_size
cosine = np.cos(phase)
sine = np.sin(phase)
f_squared = (3 + 2 * cosine[:, None] + 2 * cosine[None, :]
             + 2 * (np.outer(cosine, cosine) + np.outer(sine, sine)))
lowest = np.sort(f_squared[f_squared < 0.05])


def counted_energy(n):
    """Energy above the Dirac point after filling the upper band."""
    occupied_points = n * cell_area * grid_size**2 / 2   # two spins
    return hopping * np.sqrt(lowest[int(round(occupied_points))])


count_full = counted_energy(density)
count_quarter = counted_energy(density / 4)
# Tolerances allow for discrete k points and slight band curvature
assert abs(count_full / fall - 1) < 0.005
assert abs(count_quarter / fall_quarter - 1) < 0.01
assert abs(count_full / count_quarter - 2) < 0.02

# Band curvature: area inside the constant-energy contour at one corner
a1 = np.sqrt(3) * bond * np.array([0.5, np.sqrt(3) / 2])
a2 = np.sqrt(3) * bond * np.array([-0.5, np.sqrt(3) / 2])
corner = np.array([4 * np.pi / (3 * np.sqrt(3) * bond), 0.0])
angles = 2 * np.pi * np.arange(360) / 360


def structure_factor(kx, ky):
    return (1 + np.exp(1j * (kx * a1[0] + ky * a1[1]))
            + np.exp(1j * (kx * a2[0] + ky * a2[1])))


def contour_density(energy):
    low = np.zeros_like(angles)
    high = np.full_like(angles, 0.2 / bond)
    for _ in range(50):
        radius = (low + high) / 2
        size = np.abs(structure_factor(corner[0] + radius * np.cos(angles),
                                       radius * np.sin(angles)))
        inside = hopping * size < energy
        low = np.where(inside, radius, low)
        high = np.where(inside, high, radius)
    area = np.pi * np.mean(low**2)
    return 4 * area / (2 * np.pi)**2              # two spins, two corners


band_energy = brentq(lambda e: contour_density(e) - density, 0.3, 0.45)
curvature_shift = band_energy - fall
assert abs(band_energy / count_full - 1) < 0.004   # finite k grid
assert abs(curvature_shift) < 0.01 * fall

# Second-neighbour hopping, checked by diagonalizing the two-site matrix
second_hopping = 0.3                             # eV, illustrative; sign open


def upper_level(k):
    f = structure_factor(k[0], k[1])
    neighbours = 2 * (np.cos(k @ a1) + np.cos(k @ a2) + np.cos(k @ (a1 - a2)))
    onsite = -second_hopping * neighbours
    matrix = np.array([[onsite, -hopping * f],
                       [-hopping * np.conj(f), onsite]])
    return np.linalg.eigvalsh(matrix)[1]


test_k = corner + np.array([0.4, 0.3])
test_f = abs(structure_factor(test_k[0], test_k[1]))
diagonalized = upper_level(test_k) - upper_level(corner)
assert abs(diagonalized - hopping * test_f
           + second_hopping * test_f**2) < 1e-7
second_shift = -second_hopping * (band_energy / hopping)**2

# Temperature: solve for the chemical potential at fixed net charge


def thermal_density(mu, thermal_energy):
    def integrand(energy):
        electrons = expit((mu - energy) / thermal_energy)
        holes = expit((-mu - energy) / thermal_energy)
        return 2 * energy / (np.pi * hbar_v**2) * (electrons - holes)
    top = mu + 40 * thermal_energy
    return quad(integrand, 0, top, points=[mu], limit=200,
                epsabs=1e-12, epsrel=1e-10)[0]


thermal_shifts = {}
for temperature in (300, 400):
    kt = const.k * temperature / const.e
    mu = brentq(lambda m: thermal_density(m, kt) - density, 0.2, 0.5)
    thermal_shifts[temperature] = mu - fall
    leading = -np.pi**2 * kt**2 / (6 * fall)
    # Next term in (kT/E_F)^2 is below two per cent of this shift
    assert abs(thermal_shifts[temperature] / leading - 1) < 0.02

# Finite charge cloud: carbon 2p_z Slater orbital, plane averaged
slater_exponent = 1.625                          # inverse Bohr radii
z = np.linspace(-14, 14, 2801)
profile = (z**2 * (np.abs(z) / (2 * slater_exponent)
           + 1 / (4 * slater_exponent**2))
           * np.exp(-2 * slater_exponent * np.abs(z)))
profile /= np.trapezoid(profile, z) if hasattr(np, "trapezoid") \
    else np.trapz(profile, z)
step = z[1] - z[0]
# The second moment follows separately from the three-dimensional orbital
assert abs(np.sum(profile * z**2) * step
           - 4.5 / slater_exponent**2) < 1e-3
# Integrate Poisson's equation from the field-free side
field_shape = cumulative_trapezoid(profile, z, initial=0)
potential_shape = cumulative_trapezoid(field_shape, z, initial=0)
poisson_length = np.sum(profile * potential_shape) * step
# Independent result from pairs of charged planes
weights = profile * step
pair_length = 0.5 * weights @ np.abs(z[:, None] - z[None, :]) @ weights
assert abs(poisson_length / pair_length - 1) < 1e-3
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
cloud_length = pair_length * bohr_nm
vacuum_field = const.e * density * 1e18 / const.epsilon_0 * 1e-9  # V/nm
cloud_shift = -vacuum_field * cloud_length        # eV

# Oxide field, with all countercharge across the oxide
permittivity = 20                                # relative, rough
breakdown = 4.0                                  # MV/cm, rough
oxide_field = vacuum_field / permittivity * 10    # MV/cm
assert oxide_field < breakdown

# Velocity uncertainty
velocity_change = 0.10
velocity_shift = velocity_change * fall

# Ranking of the effects sized above; exchange between electrons is not included
small_effects = [abs(curvature_shift), abs(second_shift),
                 abs(thermal_shifts[300]), abs(thermal_shifts[400])]
assert min(abs(cloud_shift), velocity_shift) > 3 * max(small_effects)

print("INPUTS")
print(f"electron density: {density_cm2:.1e} cm^-2")
print(f"Fermi velocity: {velocity:.1e} m/s")
print("RESULT")
print(f"hbar times velocity: {hbar_v:.4f} eV nm")
print(f"density in working unit: {density:.3f} nm^-2")
print(f"Fermi wavenumber: {k_fermi:.4f} nm^-1")
print(f"work function fall: {fall:.4f} eV")
print(f"work function fall: {fall * const.e:.3e} J")
print(f"fall at one quarter of the density: {fall_quarter:.4f} eV")
print("INDEPENDENT COUNT ON THE HONEYCOMB BAND")
print(f"bond length (rough): {bond:.3f} nm")
print(f"hopping matched to velocity: {hopping:.3f} eV")
print(f"counted Fermi energy, full density: {count_full:.4f} eV")
print(f"counted Fermi energy, quarter density: {count_quarter:.4f} eV")
print("NEGLECTED EFFECTS: CHANGE IN FERMI ENERGY AT FIXED DENSITY")
print(f"band curvature: {1000 * curvature_shift:.2f} meV")
print(f"second-neighbour hopping (illustrative, sign open): {second_hopping:.2f} eV")
print(f"shift from that hopping: {1000 * second_shift:.1f} meV")
for temperature, shift in thermal_shifts.items():
    print(f"temperature {temperature} K: {1000 * shift:.2f} meV")
print(f"velocity change considered: {100 * velocity_change:.0f} %")
print(f"size of resulting change: {1000 * velocity_shift:.0f} meV")
print("FINITE CHARGE CLOUD, UNSCREENED ESTIMATE")
print(f"Slater exponent: {slater_exponent:.3f} inverse Bohr radii")
print(f"half mean plane separation: {cloud_length:.4f} nm")
print(f"field of the charge in vacuum: {vacuum_field:.3f} V/nm")
print(f"Dirac shift from far vacuum: {1000 * cloud_shift:.0f} meV")
print(f"size relative to the fall: {100 * abs(cloud_shift) / fall:.0f} %")
print(f"fall seen from far vacuum: {fall + cloud_shift:.2f} eV")
print("OXIDE CHECK")
print(f"relative permittivity (rough): {permittivity}")
print(f"oxide field: {oxide_field:.2f} MV/cm")
print(f"breakdown field (rough): {breakdown:.0f} MV/cm")
print("all good")
```

It prints:

```
INPUTS
electron density: 1.0e+13 cm^-2
Fermi velocity: 1.0e+06 m/s
RESULT
hbar times velocity: 0.6582 eV nm
density in working unit: 0.100 nm^-2
Fermi wavenumber: 0.5605 nm^-1
work function fall: 0.3689 eV
work function fall: 5.911e-20 J
fall at one quarter of the density: 0.1845 eV
INDEPENDENT COUNT ON THE HONEYCOMB BAND
bond length (rough): 0.142 nm
hopping matched to velocity: 3.090 eV
counted Fermi energy, full density: 0.3684 eV
counted Fermi energy, quarter density: 0.1844 eV
NEGLECTED EFFECTS: CHANGE IN FERMI ENERGY AT FIXED DENSITY
band curvature: -0.44 meV
second-neighbour hopping (illustrative, sign open): 0.30 eV
shift from that hopping: -4.3 meV
temperature 300 K: -2.99 meV
temperature 400 K: -5.34 meV
velocity change considered: 10 %
size of resulting change: 37 meV
FINITE CHARGE CLOUD, UNSCREENED ESTIMATE
Slater exponent: 1.625 inverse Bohr radii
half mean plane separation: 0.0394 nm
field of the charge in vacuum: 1.810 V/nm
Dirac shift from far vacuum: -71 meV
size relative to the fall: 19 %
fall seen from far vacuum: 0.30 eV
OXIDE CHECK
relative permittivity (rough): 20
oxide field: 0.90 MV/cm
breakdown field (rough): 4 MV/cm
all good
```
